# Elemental chemical-potential limits when two metals form an ideal liquid alloy: test program

```python
"""
Result under test: an ideal liquid alloy of metals A and B bounds the allowed
chemical potentials by a_A + a_B = 1, with a_i = exp(mu_i / kT) and mu_i
measured from pure liquid i at the same temperature. Without the alloy the
bounds are mu_A <= 0 and mu_B <= 0 (a square corner).
Symbols: x = atomic fraction of A in the melt, g = free energy of mixing per
atom, H = formation free energy per formula unit, Omega = regular-solution
energy in Omega*x*(1-x), X = the non-metal of the compound A_p B_q X_r.
Energies are in eV, temperatures in K. Melt data are rough, in the regime of
gallium-indium melts; compound data are round model values.
"""
import numpy as np
from scipy.constants import k, e, N_A
from scipy.integrate import quad
from scipy.optimize import brentq, linprog
from scipy.special import gammaln, xlogy

kB = k / e
T = 1000.0
kT = kB * T
H_ABX2, H_AX, H_BX = -1.65, -0.80, -0.75
Omega = 0.05
melting = {"A": (0.06, 300.0), "B": (0.03, 430.0)}  # heat of fusion, T_melt
activity_X = 0.10

# ---- The boundary from counting arrangements of a finite melt ----
N = 100000
n = np.arange(N + 1)
log_count = gammaln(N + 1) - gammaln(n + 1) - gammaln(N - n + 1)


def counted_cost(u_A, u_B):
    """Lowest cost per atom, and its composition, in units of kT."""
    cost = (-log_count - n * u_A - (N - n) * u_B) / N
    best = int(np.argmin(cost))
    return cost[best], best / N


def counted_boundary(u_A):
    return brentq(lambda u_B: counted_cost(u_A, u_B)[0], -20.0, 0.0)


worst_sum = 0.0
for u_A in (-3.0, -1.5, -0.7, -0.3, -0.1):
    u_B = counted_boundary(u_A)
    composition = counted_cost(u_A, u_B)[1]
    worst_sum = max(worst_sum, abs(np.exp(u_A) + np.exp(u_B) - 1))
    assert abs(composition - np.exp(u_A)) < 3e-4
# Finite N leaves an error of order ln(N)/N.
assert worst_sum < 2e-4

rng = np.random.default_rng(4)
for u_A, u_B in rng.uniform(-4, 0, size=(40, 2)):
    cost = counted_cost(u_A, u_B)[0]
    assert abs(cost + np.log(np.exp(u_A) + np.exp(u_B))) < 2e-4

step = 0.02
for u_A in (-1.5, -0.7, -0.4):
    slope = (counted_boundary(u_A + step)
             - counted_boundary(u_A - step)) / (2 * step)
    x = counted_cost(u_A, counted_boundary(u_A))[1]
    assert abs(slope + x / (1 - x)) < 5e-3

# ---- Area between the square corner and the curve, in units of kT^2 ----
gap = lambda u: -np.log(-np.expm1(u))
area = quad(gap, -np.inf, -1)[0] + quad(gap, -1, 0)[0]
assert abs(area - np.pi**2 / 6) < 1e-7


# ---- Compound limits by linear programming over fixed compositions ----
def mixing(x, temp, om=0.0):
    ideal = kB * temp * (xlogy(x, x) + xlogy(1 - x, 1 - x))
    return ideal + om * x * (1 - x)


def lowest_mu_X(temp, H, pqr, x, om=0.0, binaries=False, touching=None):
    """Potentials (A, B, X) at the smallest mu_X allowed by all phases."""
    rows = [[xi, 1 - xi, 0] for xi in x] + [[0, 0, 1]]
    limits = list(mixing(x, temp, om)) + [0.0]
    if binaries:
        rows += [[1, 0, 1], [0, 1, 1]]
        limits += [H_AX, H_BX]
    equal_rows, equal_values = [list(pqr)], [H]
    if touching == "AX":
        equal_rows.append([1, 0, 1])
        equal_values.append(H_AX)
    if touching == "BX":
        equal_rows.append([0, 1, 1])
        equal_values.append(H_BX)
    answer = linprog([0, 0, 1], A_ub=rows, b_ub=limits, A_eq=equal_rows,
                     b_eq=equal_values, bounds=[(None, None)] * 3,
                     method="highs")
    assert answer.success
    return answer.x


many = np.linspace(0, 1, 601)
pure = np.array([0.0, 1.0])
square = lowest_mu_X(T, H_ABX2, (1, 1, 2), pure, binaries=True)
rounded = lowest_mu_X(T, H_ABX2, (1, 1, 2), many, binaries=True)
rise = rounded[2] - square[2]
assert abs(square[2] - H_ABX2 / 2) < 1e-6
assert abs(rise - kT * np.log(2)) < 5e-6
vacancy_factor = np.exp(-rise / kT)
assert abs(vacancy_factor - 0.5) < 1e-4

for temp in (100.0, 400.0):
    low = lowest_mu_X(temp, H_ABX2, (1, 1, 2), many)
    assert abs(low[2] - H_ABX2 / 2 - kB * temp * np.log(2)) < 5e-6

for p, q, r in ((2, 1, 3), (1, 2, 4)):
    low = lowest_mu_X(T, -2.0, (p, q, r), many)
    xa, xb = p / (p + q), q / (p + q)
    expected = (-2.0 - kT * (p * np.log(xa) + q * np.log(xb))) / r
    assert abs(low[2] - expected) < 5e-6
    assert abs(np.exp(low[0] / kT) - xa) < 5e-3

# ---- Part of the arc that borders the compound ----
difference_low = H_ABX2 - 2 * H_BX
difference_high = 2 * H_AX - H_ABX2
x_low = 1 / (1 + np.exp(-difference_low / kT))
x_high = 1 / (1 + np.exp(-difference_high / kT))
for phase, x_end in (("BX", x_low), ("AX", x_high)):
    end = lowest_mu_X(T, H_ABX2, (1, 1, 2), many, binaries=True,
                      touching=phase)
    assert abs(np.exp(end[0] / kT) - x_end) < 2e-4

# ---- Interaction between the metals ----
regular = lowest_mu_X(T, H_ABX2, (1, 1, 2), many, om=Omega, binaries=True)
interaction_shift = rounded[2] - regular[2]
assert abs(interaction_shift - Omega / 4) < 5e-6
activity_sum = np.exp(regular[0] / kT) + np.exp(regular[1] / kT)
assert np.diff(mixing(many, T, 1.98 * kT), 2).min() > 0
assert np.diff(mixing(many, T, 2.02 * kT), 2).min() < 0
T_demix = Omega / (2 * kB)

# ---- X dissolved in the melt: minimize over both composition variables ----
s, y = np.meshgrid(np.linspace(0.001, 0.3, 300),
                   np.linspace(0.01, 0.99, 99), indexing="ij")
entropy_part = (xlogy(s, s) + xlogy((1 - s) * y, (1 - s) * y)
                + xlogy((1 - s) * (1 - y), (1 - s) * (1 - y)))


def ternary_cost(u):
    return entropy_part - s * np.log(activity_X) - (1 - s) * u


u_equal = brentq(lambda u: ternary_cost(u).min(), -3, 0)
x_X = s.flat[np.argmin(ternary_cost(u_equal))]
assert abs(2 * np.exp(u_equal) - (1 - x_X)) < 1e-4
dissolved_shift = kT * (u_equal + np.log(2))


# ---- Solid metals: zero of energy and loss of the arc on cooling ----
def solid_advantage(metal, temp):
    """Free energy of the pure liquid minus that of the pure solid."""
    heat, T_melt = melting[metal]
    return heat * (1 - temp / T_melt)


for metal, (heat, T_melt) in melting.items():
    integral = quad(lambda t: heat / t**2, T_melt, T)[0]
    assert abs(-T * integral - solid_advantage(metal, T)) < 1e-9

fine = np.linspace(0, 1, 4001)


def melt_above_solids(temp, om):
    return (mixing(fine, temp, om) + fine * solid_advantage("A", temp)
            + (1 - fine) * solid_advantage("B", temp)).min()


T_eutectic = brentq(melt_above_solids, 150, 299, args=(0.0,))
T_eutectic_regular = brentq(melt_above_solids, 150, 299, args=(Omega,))
sum_at_eutectic = sum(np.exp(-solid_advantage(m, T_eutectic)
                             / (kB * T_eutectic)) for m in melting)
assert abs(sum_at_eutectic - 1) < 1e-5

# ---- Numbers for the worked example ----
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Formation free energy of ABX2: {H_ABX2:.2f} eV per formula unit")
print(f"Formation free energy of AX: {H_AX:.2f} eV per formula unit")
print(f"Formation free energy of BX: {H_BX:.2f} eV per formula unit")
print(f"Atoms in the counted melt: {N}")
print(f"Largest |a_A + a_B - 1| on counted boundary: {worst_sum:.1e}")
print(f"Retreat of each metal potential, kT ln 2: {kT*np.log(2):.4f} eV")
print(f"  the same retreat: {kT*np.log(2)*e*N_A/1000:.2f} kJ/mol")
print(f"Area cut from the corner: {area*kT**2:.5f} eV^2")
print(f"Lower limit of mu_A - mu_B for ABX2: {difference_low:.3f} eV")
print(f"Upper limit of mu_A - mu_B for ABX2: {difference_high:.3f} eV")
print(f"Melt fraction x_A at the BX end of the arc: {x_low:.3f}")
print(f"Melt fraction x_A at the AX end of the arc: {x_high:.3f}")
print("Points on the arc: x_A, mu_A (eV), mu_B (eV), mu_X (eV)")
for x in (x_low, 0.25, 0.5, x_high):
    mA, mB = kT * np.log(x), kT * np.log(1 - x)
    print(f"  {x:.3f}  {mA:.4f}  {mB:.4f}  {(H_ABX2-mA-mB)/2:.4f}")
print(f"Lowest mu_X, square corner: {square[2]:.4f} eV")
print(f"Lowest mu_X, ideal melt: {rounded[2]:.4f} eV")
print(f"Rise of the lowest mu_X: {rise:.4f} eV")
print(f"X-vacancy concentration, melt / square: {vacancy_factor:.3f}")
print(f"Rough interaction energy Omega: {Omega:.3f} eV")
print(f"Omega / kT: {Omega/kT:.3f}")
print(f"Equimolar shift of mu_A and mu_B by Omega: "
      f"{interaction_shift:+.4f} eV")
print(f"  relative to kT ln 2: {100*interaction_shift/rise:.0f} percent")
print(f"Lowest mu_X with Omega: {regular[2]:.4f} eV")
print(f"Equimolar activity sum with Omega: {activity_sum:.3f}")
print(f"Demixing temperature of the melt if no solid forms: {T_demix:.0f} K")
print(f"Assumed dissolved fraction of X: {x_X:.2f}")
print(f"Equimolar shift by dissolved X: {dissolved_shift:+.4f} eV")
for metal, (heat, T_melt) in melting.items():
    print(f"Metal {metal}, rough melting point: {T_melt:.0f} K")
    print(f"Metal {metal}, rough heat of fusion: {heat:.2f} eV per atom")
    print(f"Metal {metal}, liquid minus solid at {T:.0f} K: "
          f"{solid_advantage(metal, T):.3f} eV")
print(f"Arc lost to solids below, ideal melt: {T_eutectic:.0f} K")
print(f"Arc lost to solids below, with Omega: {T_eutectic_regular:.0f} K")
print("no test failed")
```

Running it gives:

```
Temperature: 1000 K
Thermal energy kT: 0.08617 eV
Formation free energy of ABX2: -1.65 eV per formula unit
Formation free energy of AX: -0.80 eV per formula unit
Formation free energy of BX: -0.75 eV per formula unit
Atoms in the counted melt: 100000
Largest |a_A + a_B - 1| on counted boundary: 6.0e-05
Retreat of each metal potential, kT ln 2: 0.0597 eV
  the same retreat: 5.76 kJ/mol
Area cut from the corner: 0.01222 eV^2
Lower limit of mu_A - mu_B for ABX2: -0.150 eV
Upper limit of mu_A - mu_B for ABX2: 0.050 eV
Melt fraction x_A at the BX end of the arc: 0.149
Melt fraction x_A at the AX end of the arc: 0.641
Points on the arc: x_A, mu_A (eV), mu_B (eV), mu_X (eV)
  0.149  -0.1639  -0.0139  -0.7361
  0.250  -0.1195  -0.0248  -0.7529
  0.500  -0.0597  -0.0597  -0.7653
  0.641  -0.0383  -0.0883  -0.7617
Lowest mu_X, square corner: -0.8250 eV
Lowest mu_X, ideal melt: -0.7653 eV
Rise of the lowest mu_X: 0.0597 eV
X-vacancy concentration, melt / square: 0.500
Rough interaction energy Omega: 0.050 eV
Omega / kT: 0.580
Equimolar shift of mu_A and mu_B by Omega: +0.0125 eV
  relative to kT ln 2: 21 percent
Lowest mu_X with Omega: -0.7778 eV
Equimolar activity sum with Omega: 1.156
Demixing temperature of the melt if no solid forms: 290 K
Assumed dissolved fraction of X: 0.10
Equimolar shift by dissolved X: -0.0091 eV
Metal A, rough melting point: 300 K
Metal A, rough heat of fusion: 0.06 eV per atom
Metal A, liquid minus solid at 1000 K: -0.140 eV
Metal B, rough melting point: 430 K
Metal B, rough heat of fusion: 0.03 eV per atom
Metal B, liquid minus solid at 1000 K: -0.040 eV
Arc lost to solids below, ideal melt: 231 K
Arc lost to solids below, with Omega: 285 K
no test failed
```
